# Zero Thomson Coefficient, Nonzero Peltier Heat: Thermoelectric Heating at Junctions: a program that tests the result

```python
# RESULT UNDER TEST
# A Seebeck coefficient S that does not depend on temperature gives zero Thomson
# heat inside each homogeneous material, yet Peltier heat J*(S_left - S_right)*T
# is released (absorbed if negative) at a junction where S differs and T is
# continuous.  For a film B between two
# equal leads A with outer ends at T0 the junction temperatures are
#   T1, T2 = F*(GA + 2*GB -/+ h) / (GA*(GA + 2*GB) - h**2)
# with GA = kA/a, GB = kB/L, h = J*(SB - SA),
#      F = GA*T0 + J^2*(rhoA*a + rhoB*L)/2 + J^2*rc.
# Symbols: J current density, k heat conductivity, rho resistivity, a and L
# lengths of lead and film, rc contact resistance times area, phi electrochemical
# potential per positive charge, w = phi*J + S*T*J - k*dT/dx total energy flux.
# The numerical road knows only the transport laws and the conservation of w.
# SI units inside, engineering units in the printout.
import numpy as np
from scipy.constants import k as k_boltz, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, root_scalar
from scipy.special import expit

kB_eV = k_boltz / q_e

# ---------- model parameters: round, rough typical values ----------
T0 = 300.0
a, L, width = 100e-9, 50e-9, 200e-9
kA, kB = 15.0, 2.0
rhoA, rhoB = 1e-6, 1e-5
SA, SB = -10e-6, 50e-6
rc = 1e-12
J0 = 1e11
area = width**2
d_contact = 1e-9          # thickness of the layer that stands for a contact
R_none = 1e-15            # thermal resistance so small that T is continuous
R_boundary = 1e-8         # rough thermal boundary resistance, m^2 K/W
k_oxide = 1.0             # rough heat conductivity of surrounding oxide
g_side = 8 * k_oxide / width**2   # loss through oxide of thickness width/2
smear = 5e-9


# ---------- microscopic check of Peltier = T * Seebeck ----------
def seebeck_and_peltier(energy, transmission, mu, T):
    """Two reservoirs: open-circuit voltage, then heat per charge at equal T."""
    def flow(mu1, t1, mu2, t2):
        return transmission * (expit((mu1 - energy) / (kB_eV * t1))
                               - expit((mu2 - energy) / (kB_eV * t2)))
    dT, dmu = 0.5, 1e-5
    v = brentq(lambda u: flow(mu + u/2, T + dT/2, mu - u/2, T - dT/2).sum(),
               -0.01, 0.01, xtol=1e-15)
    particles = flow(mu + dmu/2, T, mu - dmu/2, T)
    peltier = -((energy - mu) * particles).sum() / particles.sum()
    return v / dT, peltier


filling = expit(SB / kB_eV)
narrow = (np.arange(400) + 0.5) / 400 * 0.002 - 0.001
micro = []
for T in (300.0, 400.0, 500.0):
    mu = brentq(lambda m: expit((m - narrow) / (kB_eV * T)).mean() - filling,
                -0.5, 0.5, xtol=1e-14)
    s, p = seebeck_and_peltier(narrow, np.ones_like(narrow), mu, T)
    assert abs(p - T * s) < 1e-4 * abs(p)
    assert abs(s - kB_eV * np.log(filling / (1 - filling))) < 0.2e-6
    micro.append((T, s, p))
broad = (np.arange(20000) + 0.5) / 20000 * 1.5
broad_S = []
for T in (300.0, 500.0):
    s, p = seebeck_and_peltier(broad, broad, 0.05, T)
    assert abs(p - T * s) < 1e-4 * abs(p)
    broad_S.append(s)
assert abs(broad_S[1] - broad_S[0]) > 10e-6   # this S does vary with T


# ---------- device solver: transport laws and energy conservation ----------
class Device:
    def __init__(self, J, S_lead=SA, S_film=None, S_contact=None,
                 R=R_none, g=0.0):
        self.J = J
        self.S_film = S_film or (lambda s, T: SB)
        if S_contact is None:
            S_contact = (SA + SB) / 2
        lead = (a, kA, rhoA, lambda s, T: S_lead, g)
        contact = (d_contact, d_contact / R, rc / d_contact,
                   lambda s, T: S_contact, 0.0)
        film = (L, kB, rhoB, self.S_film, g)
        self.segments = [lead, contact, film, contact, lead]
        guess = -J**2 * (rhoA * a + rhoB * L / 2 + rc)
        root = root_scalar(lambda w: self.march(w)[-1].y[0, -1] - T0,
                           method="secant", x0=guess, x1=0.95 * guess,
                           xtol=1e3, maxiter=40)
        assert root.converged
        self.parts = self.march(root.root, dense=True)
        assert abs(self.parts[-1].y[0, -1] - T0) < 1e-4
        self.film = self.parts[2].sol
        self.T1, self.T2 = self.film(0.0)[0], self.film(1.0)[0]
        self.phi_end = self.parts[-1].y[1, -1]
        s_hot = brentq(self.conducted, 0.0, 1.0, xtol=1e-12)
        self.offset = (s_hot - 0.5) * L
        self.T_hot = self.film(s_hot)[0]

    def march(self, w_start, dense=False):
        J, state, parts = self.J, [T0, 0.0, w_start], []
        for length, k, rho, S, g in self.segments:
            def slope(s, y):
                S_here = S(s, y[0])
                dT = (S_here * y[0] * J + y[1] * J - y[2]) / k
                return [length * dT, length * (-rho * J - S_here * dT),
                        -length * g * (y[0] - T0)]
            part = solve_ivp(slope, (0, 1), state, method="DOP853",
                             rtol=1e-10, atol=[1e-8, 1e-13, 1e-1],
                             max_step=0.1, dense_output=dense)
            assert part.success
            parts.append(part)
            state = part.y[:, -1]
        return parts

    def conducted(self, s):
        """Conducted heat flux -k dT/dx in the film at fraction s."""
        T, phi, w = self.film(s)
        return w - phi * self.J - self.S_film(s, T) * T * self.J


def edge_flux(part, k, length, at_start):
    """-k dT/dx at a segment end, from three temperatures only."""
    step = 0.05
    if at_start:
        t = [part.sol(i * step)[0] for i in range(3)]
        return -k * (-3*t[0] + 4*t[1] - t[2]) / (2 * step * length)
    t = [part.sol(1 - i * step)[0] for i in range(3)]
    return -k * (3*t[0] - 4*t[1] + t[2]) / (2 * step * length)


# ---------- closed form ----------
GA, GB, h = kA / a, kB / L, J0 * (SB - SA)
film_joule, lead_joule, contact_joule = J0**2*rhoB*L, J0**2*rhoA*a, J0**2*rc
F = GA * T0 + (film_joule + lead_joule) / 2 + contact_joule
den = GA * (GA + 2 * GB) - h**2
T1 = F * (GA + 2 * GB - h) / den
T2 = F * (GA + 2 * GB + h) / den
offset = L * GB * (T2 - T1) / film_joule
T_hot = (T1 + T2)/2 + film_joule/(8*GB) + (T2 - T1)**2 * GB/(2*film_joule)
peltier1, peltier2 = -h * T1, h * T2
J_limit = np.sqrt(GA * (GA + 2 * GB)) / (SB - SA)

base = Device(J0)
assert abs(base.T1 - T1) < 1e-3 and abs(base.T2 - T2) < 1e-3
assert abs(base.offset - offset) < 1e-3 * L
assert abs(base.T_hot - T_hot) < 1e-3

# junction heat read from temperature slopes on both sides
released1 = (edge_flux(base.parts[2], kB, L, True)
             - edge_flux(base.parts[0], kA, a, False) - contact_joule)
released2 = (edge_flux(base.parts[4], kA, a, True)
             - edge_flux(base.parts[2], kB, L, False) - contact_joule)
assert abs(released1 - peltier1) < 1e-3 * abs(peltier1)
assert abs(released2 - peltier2) < 1e-3 * abs(peltier2)

# electrical supply pays Joule heat and the net Peltier heat
joule_total = film_joule + 2 * lead_joule + 2 * contact_joule
supply = -base.phi_end * J0
net_peltier = peltier1 + peltier2
assert abs(supply - joule_total - net_peltier) < 1e-3 * net_peltier

# reversal, equal Seebeck coefficients, and a strange S in the thin contact
back = Device(-J0)
assert abs(back.T1 - T2) < 1e-3 and abs(back.T2 - T1) < 1e-3
assert abs(back.offset + offset) < 1e-3 * L
same = Device(J0, S_lead=SB, S_contact=SB)
assert abs(same.T2 - same.T1) < 1e-3
odd_contact = Device(J0, S_contact=500e-6)
assert abs(odd_contact.T1 - T1) < 1e-3 and abs(odd_contact.T2 - T2) < 1e-3

# ---------- Thomson heat: absent for constant S, present for S ~ T ----------
T_ref = (T1 + T2) / 2


def S_linear(s, T):
    return SB * T / T_ref


def ramp(s):
    return min(1.0, s * L / smear, (1 - s) * L / smear)


linear = Device(J0, S_film=S_linear)


def distributed_excess(device, s, step=0.01):
    """Heat released per volume beyond Joule heat, and dT/dx."""
    source = (-kB * (device.film(s + step)[0] - 2 * device.film(s)[0]
                     + device.film(s - step)[0]) / (step * L)**2)
    gradient = (device.film(s + step)[0] - device.film(s - step)[0])/(2*step*L)
    return source - rhoB * J0**2, gradient


places = np.linspace(0.05, 0.95, 19)
thomson = []
for s in places:
    excess, gradient = distributed_excess(linear, s)
    expected = -S_linear(s, linear.film(s)[0]) * J0 * gradient
    thomson.append((excess, expected))
thomson = np.array(thomson)
thomson_max = np.abs(thomson[:, 1]).max()
assert np.abs(thomson[:, 0] - thomson[:, 1]).max() < 0.01 * thomson_max
constant_max = max(abs(distributed_excess(base, s)[0]) for s in places)
assert constant_max < 0.01 * thomson_max

# ---------- size of neglected effects ----------
cases = {
    "model as solved": {},
    "S of film prop. to T": dict(S_film=S_linear),
    "thermal boundary resistance": dict(R=R_boundary),
    "side loss into oxide": dict(g=g_side),
    "junction smeared over 5 nm": dict(
        S_film=lambda s, T: SA + (SB - SA) * ramp(s), S_contact=SA),
    "all four together": dict(
        S_film=lambda s, T: SA + (S_linear(s, T) - SA) * ramp(s),
        S_contact=SA, R=R_boundary, g=g_side),
}
table = []
for name, options in cases.items():
    forward, reverse = Device(J0, **options), Device(-J0, **options)
    assert forward.T2 > forward.T1
    assert abs(forward.T2 - reverse.T1) < 1e-2
    assert abs(forward.offset + reverse.offset) < 1e-3 * L
    table.append((name, forward.T2-forward.T1, forward.offset, forward.T_hot))
lorenz = np.pi**2 / 3 * kB_eV**2

# ---------- printout ----------
uW = 1e6 * area
print(f"end temperature T0: {T0:.0f} K")
print(f"lead length, film length, width: {a*1e9:.0f}, {L*1e9:.0f}, "
      f"{width*1e9:.0f} nm")
print(f"heat conductivity lead, film: {kA:.0f}, {kB:.0f} W/(m K)")
print(f"resistivity lead, film: {rhoA*1e5:.1f}, {rhoB*1e5:.1f} mOhm cm")
print(f"Seebeck lead, film: {SA*1e6:.0f}, {SB*1e6:.0f} uV/K")
print(f"contact resistance times area: {rc*1e4:.0e} Ohm cm2")
print(f"current density: {J0*1e-10:.0f} MA/cm2")
print(f"current: {J0*area*1e3:.1f} mA")
print(f"GA, GB, h: {GA*1e-6:.1f}, {GB*1e-6:.1f}, {h*1e-6:.1f} MW/(m2 K)")
print(f"F: {F*1e-9:.2f} GW/m2")
print(f"level filling giving the film S: {filling:.3f}")
for T, s, p in micro:
    print(f"narrow level at {T:.0f} K: S {s*1e6:.2f} uV/K, "
          f"Peltier {p*1e3:.2f} mV")
print(f"broad band S at 300, 500 K: {broad_S[0]*1e6:.0f}, "
      f"{broad_S[1]*1e6:.0f} uV/K")
print(f"junction temperatures T1, T2 (formula): {T1:.2f}, {T2:.2f} K")
print(f"junction temperatures T1, T2 (integrated): {base.T1:.2f}, "
      f"{base.T2:.2f} K")
print(f"T2 - T1: {T2-T1:.2f} K")
print(f"same, current reversed: {back.T2-back.T1:.2f} K")
print(f"same, equal Seebeck in lead and film: {abs(same.T2-same.T1):.2f} K")
print(f"hottest film temperature: {T_hot:.2f} K")
print(f"hot spot offset from film centre: {offset*1e9:.2f} nm")
print(f"hot spot offset, current reversed: {back.offset*1e9:.2f} nm")
print(f"Peltier heat released at junctions 1, 2: {peltier1*uW:.1f}, "
      f"{peltier2*uW:.1f} uW")
print(f"same from temperature slopes: {released1*uW:.1f}, "
      f"{released2*uW:.1f} uW")
print(f"Peltier energy per carrier at junctions 1, 2: {(SB-SA)*T1:.4f}, "
      f"{(SB-SA)*T2:.4f} eV")
print(f"Joule heat film, each lead, each contact: {film_joule*uW:.0f}, "
      f"{lead_joule*uW:.0f}, {contact_joule*uW:.0f} uW")
print(f"net Peltier heat: {net_peltier*uW:.2f} uW")
print(f"total Joule heat, supply power: {joule_total*uW:.2f}, "
      f"{supply*uW:.2f} uW")
print(f"largest Thomson/Joule density, S constant: below "
      f"{max(constant_max/(rhoB*J0**2)*100, 0.001):.3f} %")
print(f"largest Thomson/Joule density, S prop. to T: "
      f"{thomson_max/(rhoB*J0**2)*100:.2f} %")
print(f"current density limit of the formula: {J_limit*1e-10:.0f} MA/cm2")
print(f"assumed thermal boundary resistance: {R_boundary*1e9:.0f} m2 K/GW")
print(f"assumed oxide heat conductivity: {k_oxide:.0f} W/(m K)")
for name, difference, shift, hot in table:
    print(f"{name}: T2-T1 {difference:.1f} K, offset {shift*1e9:.1f} nm, "
          f"peak {hot:.0f} K")
print(f"electronic heat conductivity of film at T0, peak: "
      f"{lorenz*T0/rhoB:.2f}, {lorenz*T_hot/rhoB:.2f} W/(m K)")
print(f"ohmic field in film: {rhoB*J0*1e-8:.3f} MV/cm")
print("done: every assertion held")
```

Output:

```
end temperature T0: 300 K
lead length, film length, width: 100, 50, 200 nm
heat conductivity lead, film: 15, 2 W/(m K)
resistivity lead, film: 0.1, 1.0 mOhm cm
Seebeck lead, film: -10, 50 uV/K
contact resistance times area: 1e-08 Ohm cm2
current density: 10 MA/cm2
current: 4.0 mA
GA, GB, h: 150.0, 40.0, 6.0 MW/(m2 K)
F: 58.00 GW/m2
level filling giving the film S: 0.641
narrow level at 300 K: S 49.99 uV/K, Peltier 15.00 mV
narrow level at 400 K: S 50.00 uV/K, Peltier 20.00 mV
narrow level at 500 K: S 50.00 uV/K, Peltier 25.00 mV
broad band S at 300, 500 K: -115, -144 uV/K
junction temperatures T1, T2 (formula): 376.97, 397.17 K
junction temperatures T1, T2 (integrated): 376.97, 397.17 K
T2 - T1: 20.19 K
same, current reversed: -20.19 K
same, equal Seebeck in lead and film: 0.00 K
hottest film temperature: 404.33 K
hot spot offset from film centre: 8.08 nm
hot spot offset, current reversed: -8.08 nm
Peltier heat released at junctions 1, 2: -90.5, 95.3 uW
same from temperature slopes: -90.5, 95.3 uW
Peltier energy per carrier at junctions 1, 2: 0.0226, 0.0238 eV
Joule heat film, each lead, each contact: 200, 40, 400 uW
net Peltier heat: 4.85 uW
total Joule heat, supply power: 1080.00, 1084.85 uW
largest Thomson/Joule density, S constant: below 0.001 %
largest Thomson/Joule density, S prop. to T: 7.36 %
current density limit of the formula: 310 MA/cm2
assumed thermal boundary resistance: 10 m2 K/GW
assumed oxide heat conductivity: 1 W/(m K)
model as solved: T2-T1 20.2 K, offset 8.1 nm, peak 404 K
S of film prop. to T: T2-T1 20.7 K, offset 8.6 nm, peak 404 K
thermal boundary resistance: T2-T1 26.5 K, offset 10.6 nm, peak 481 K
side loss into oxide: T2-T1 19.2 K, offset 9.4 nm, peak 395 K
junction smeared over 5 nm: T2-T1 18.3 K, offset 9.7 nm, peak 405 K
all four together: T2-T1 39.0 K, offset 20.8 nm, peak 470 K
electronic heat conductivity of film at T0, peak: 0.73, 0.99 W/(m K)
ohmic field in film: 0.010 MV/cm
done: every assertion held
```
